# How a Debond-Length Error Enters a Blade-Test Bond Energy: verification in Python

```python
"""Blade test of a wafer bond: effect of a misread debond length.

Result under test: for two identical wafers held apart by a blade,
    G = 3 Ep t^3 h^2 / (16 L^4),
so reading L*(1+e) instead of L multiplies the inferred G by (1+e)^(-4).
G: bond energy per interface area; Ep = E/(1-nu^2): plate modulus;
t: thickness of each wafer; h: blade thickness; L: debond length.
D = Ep t^3/12 is the bending stiffness per width and P the force per width.
The formulas are compared with finite-element beams whose energy is computed
from bending stiffness, with a built-in root or with a spring-supported root.
"""
import numpy as np
from scipy.optimize import minimize_scalar

young = 150e9
poisson = 0.25
plate_modulus = young / (1 - poisson**2)
thickness = 0.5e-3
blade = 100e-6
length = 20e-3

BEND = np.array([[12, 6, -12, 6], [6, 4, -6, 2],
                 [-12, -6, 12, -6], [6, 2, -6, 4]], dtype=float)
SPRING = np.array([[156, 22, 54, -13], [22, 4, 13, -3],
                   [54, 13, 156, -22], [-13, -3, -22, 4]]) / 420


def stiffness(t):
    return plate_modulus * t**3 / 12


def beam_state(L, t, h, yielding=False):
    """Energy of both wafers, force on one, and its crack-tip deflection."""
    D = stiffness(t)
    k = 2 * plate_modulus / t
    n_bonded = 120 if yielding else 0
    sizes = [t / 10] * n_bonded + [L / 10] * 10
    n_dof = 2 * (len(sizes) + 1)
    K = np.zeros((n_dof, n_dof))
    for i, size in enumerate(sizes):
        block = D / size**3 * BEND
        if i < n_bonded:
            block = block + k * size * SPRING
        scale = np.array([1, size, 1, size])
        K[2*i:2*i+4, 2*i:2*i+4] += block * np.outer(scale, scale)
    first = 0 if yielding else 2      # a built-in root has no motion
    load = np.zeros(n_dof)
    load[-2] = 1.0
    u = np.zeros(n_dof)
    u[first:] = np.linalg.solve(K[first:, first:], load[first:])
    u *= (h / 2) / u[-2]
    return u @ K @ u, (K @ u)[-2], u[2 * n_bonded]


def numerical_release(L, t, h, yielding=False):
    step = 2e-3 * L
    high = beam_state(L + step, t, h, yielding)[0]
    low = beam_state(L - step, t, h, yielding)[0]
    return -(high - low) / (2 * step)


def energy_from_opening(L, t, h):
    return 3 * plate_modulus * t**3 * h**2 / (16 * L**4)


def energy_from_force(L, t, P):
    return P**2 * L**2 / stiffness(t)


def energy_from_both(L, h, P):
    return 3 * P * (h / 2) / L


def energy_yielding(L, t, h):
    a = t / 6**0.25
    return (9 * stiffness(t) * (h / 2)**2 * (L + a)**2
            / ((L + a)**3 + a**3 / 2)**2)


def arrest_length(bond_energy):
    """Minimize elastic energy plus the cost of the opened interface."""
    def total(L):
        return beam_state(L, thickness, blade)[0] + bond_energy * L
    found = minimize_scalar(total, bounds=(5e-3, 60e-3), method="bounded",
                            options={"xatol": 1e-9})
    assert found.success
    return found.x


# Release rate from differentiated energy, two different geometries.
for L, t, h in [(length, thickness, blade), (15e-3, 0.8e-3, 60e-6)]:
    assert np.isclose(numerical_release(L, t, h),
                      energy_from_opening(L, t, h), rtol=2e-4)
    assert np.isclose(numerical_release(L, t, h, True),
                      energy_yielding(L, t, h), rtol=2e-4)

# With a built-in root, all three routes agree when the length is correct.
G = energy_from_opening(length, thickness, blade)
elastic, force, _ = beam_state(length, thickness, blade)
G_force = energy_from_force(length, thickness, force)
G_both = energy_from_both(length, blade, force)
G_numeric = numerical_release(length, thickness, blade)
assert np.isclose(G_force, G_numeric, rtol=2e-4)
assert np.isclose(G_both, G_numeric, rtol=2e-4)

# Simulated experiments: known bond energy, numerical arrest, misread length.
L_arrest = arrest_length(G)
L_double = arrest_length(2 * G)
P_arrest = beam_state(L_arrest, thickness, blade)[1]
assert np.isclose(L_arrest, length, rtol=1e-3)
assert np.isclose(L_double / L_arrest, 2**-0.25, rtol=1e-3)
for e in (-0.10, -0.01, 0.01, 0.10):
    L_read = L_arrest * (1 + e)
    inferred = np.array([energy_from_opening(L_read, thickness, blade),
                         energy_from_force(L_read, thickness, P_arrest),
                         energy_from_both(L_read, blade, P_arrest)])
    expected = (1 + e)**np.array([-4.0, 2.0, -1.0])
    assert np.allclose(inferred / G, expected, rtol=5e-3)

# Yielding root: local spring energy and the reduced length sensitivity.
k_spring = 2 * plate_modulus / thickness
root_length = thickness / 6**0.25
G_yield = energy_yielding(length, thickness, blade)


def spring_release(L):
    return k_spring * beam_state(L, thickness, blade, True)[2]**2


assert np.isclose(spring_release(length), G_yield, rtol=2e-4)
slope = -(np.log(spring_release(1.01 * length) / spring_release(0.99 * length))
          / np.log(1.01 / 0.99))
assert np.isclose(slope, 4 * length / (length + root_length), rtol=2e-3)


def percent(ratio):
    return 100 * (ratio - 1)


print(f"Young modulus E: {young/1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"Plate modulus Ep: {plate_modulus/1e9:.1f} GPa")
print(f"Wafer thickness t: {thickness*1e3:.2f} mm")
print(f"Blade thickness h: {blade*1e6:.0f} um")
print(f"Deflection of each wafer h/2: {blade*1e6/2:.0f} um")
print(f"True debond length L: {length*1e3:.2f} mm")
print(f"Bending stiffness per width D: {stiffness(thickness):.4f} N m")
print(f"Force per width P: {force:.3f} N/m")
print(f"Elastic energy per width, both wafers: {elastic*1e3:.4f} mJ/m")
print(f"Bond energy G, formula: {G:.4f} J/m^2")
print(f"Bond energy G, differentiated beam energy: {G_numeric:.4f} J/m^2")
print(f"Arrest length from energy minimum: {L_arrest*1e3:.3f} mm")
print(f"Arrest length for doubled bond energy: {L_double*1e3:.3f} mm")
print(f"Length change for doubled bond energy: "
      f"{percent(L_double/L_arrest):.1f} %")
for e in (0.10, -0.10, 0.01, -0.01):
    L_read = length * (1 + e)
    G_read = energy_from_opening(L_read, thickness, blade)
    print(f"Length error {100*e:+.0f} %: L read {L_read*1e3:.2f} mm, "
          f"G {G_read:.4f} J/m^2, error {percent(G_read/G):+.1f} %")
for target in (0.9, 1.1):
    ratio = target**-0.25
    print(f"Energy error {percent(target):+.0f} % needs length error: "
          f"{percent(ratio):+.2f} % = {(ratio-1)*length*1e3:+.2f} mm")
for e in (0.10, -0.10):
    L_read = length * (1 + e)
    by_force = energy_from_force(L_read, thickness, force) / G_force
    by_both = energy_from_both(L_read, blade, force) / G_both
    print(f"Length error {100*e:+.0f} %, G from P and D: "
          f"error {percent(by_force):+.1f} %")
    print(f"Length error {100*e:+.0f} %, G from P and h: "
          f"error {percent(by_both):+.1f} %")
print(f"Root decay length a: {root_length*1e3:.3f} mm")
print(f"Ratio a/L: {100*root_length/length:.2f} %")
print(f"G with yielding root: {G_yield:.4f} J/m^2")
print(f"Built-in formula overestimates G by: {percent(G/G_yield):.1f} %")
print(f"Length sensitivity with yielding root, numerical: {slope:.3f}")
print(f"Length sensitivity 4L/(L+a): "
      f"{4*length/(length+root_length):.3f}")
for e in (0.10, -0.10):
    ratio = energy_yielding(length * (1 + e), thickness, blade) / G_yield
    print(f"Yielding root, length error {100*e:+.0f} %: "
          f"energy error {percent(ratio):+.1f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Young modulus E: 150 GPa
Poisson ratio: 0.25
Plate modulus Ep: 160.0 GPa
Wafer thickness t: 0.50 mm
Blade thickness h: 100 um
Deflection of each wafer h/2: 50 um
True debond length L: 20.00 mm
Bending stiffness per width D: 1.6667 N m
Force per width P: 31.250 N/m
Elastic energy per width, both wafers: 1.5625 mJ/m
Bond energy G, formula: 0.2344 J/m^2
Bond energy G, differentiated beam energy: 0.2344 J/m^2
Arrest length from energy minimum: 20.000 mm
Arrest length for doubled bond energy: 16.818 mm
Length change for doubled bond energy: -15.9 %
Length error +10 %: L read 22.00 mm, G 0.1601 J/m^2, error -31.7 %
Length error -10 %: L read 18.00 mm, G 0.3572 J/m^2, error +52.4 %
Length error +1 %: L read 20.20 mm, G 0.2252 J/m^2, error -3.9 %
Length error -1 %: L read 19.80 mm, G 0.2440 J/m^2, error +4.1 %
Energy error -10 % needs length error: +2.67 % = +0.53 mm
Energy error +10 % needs length error: -2.35 % = -0.47 mm
Length error +10 %, G from P and D: error +21.0 %
Length error +10 %, G from P and h: error -9.1 %
Length error -10 %, G from P and D: error -19.0 %
Length error -10 %, G from P and h: error +11.1 %
Root decay length a: 0.319 mm
Ratio a/L: 1.60 %
G with yielding root: 0.2200 J/m^2
Built-in formula overestimates G by: 6.5 %
Length sensitivity with yielding root, numerical: 3.937
Length sensitivity 4L/(L+a): 3.937
Yielding root, length error +10 %: energy error -31.3 %
Yielding root, length error -10 %: energy error +51.4 %
ALL CHECKS PASSED
```
